\section*{How Often Two Polymorph Free-Energy Curves Can Cross at Constant Pressure, part 2}

How often can the Gibbs free-energy curves of two polymorphs $A$ and $B$ of the same composition cross at constant pressure $P$? Let $\Delta X=X_B-X_A$ per formula unit (f.u.); a prime means $d/dT$ and the subscript 0 marks $T\to0$. Energies are in meV/f.u., entropies in units of $k_B=0.086173$ meV/K.

With enthalpy $H$, entropy $S$ and heat capacity $C_P$, each polymorph obeys $G'=-S$ and $G''=-C_P/T$. Hence
\begin{equation}
\Delta S(T)=\Delta S_0+\int_0^T\frac{\Delta C_P(u)}{u}\,du .
\label{eq:entropy}
\end{equation}
\begin{align}
\Delta G(T)&=\Delta H_0-T\Delta S_0
-\int_0^T dt\int_0^t\frac{\Delta C_P(u)}{u}\,du \nonumber\\
&=\Delta H_0-T\Delta S_0
-\int_0^T\frac{T-u}{u}\,\Delta C_P(u)\,du .
\label{eq:kirchhoff}
\end{align}

If $\Delta C_P$ has one strict sign for $T>0$, there are at most two crossings, and at most one if $\Delta S_0=0$. For $\Delta C_P>0$, $\Delta S_0=0$ and $\Delta H_0>0$ the continued curves cross exactly once. For $\Delta C_P>0$, if $\Delta S(T_*)=0$ at some $T_*>0$, the maximum of $\Delta G$ is
\begin{equation}
\Delta G(T_*)=\Delta H(T_*)
=\Delta H_0+\int_0^{T_*}\Delta C_P(T)\,dT .
\label{eq:peak}
\end{equation}
If $\Delta C_P$ changes sign $n$ times,
\begin{equation}
N_{\rm cross}\le n+2,
\qquad
N_{\rm cross}\le n+1\ \text{ if }\Delta S_0=0 .
\label{eq:general}
\end{equation}

In the example $A$ is monoclinic and $B$ tetragonal HfO$_2$, with three Debye and six Einstein modes per f.u.:
\begin{equation}
C_{\rm D}=9k_B\int_0^1 u^2\,c\!\left(\frac{u\theta_{\rm D}}{T}\right)du,
\qquad
c(x)=\frac{x^2e^x}{(e^x-1)^2},
\label{eq:debye}
\end{equation}
\begin{equation}
C_V=C_{\rm D}+6k_B\,c(\theta_{\rm E}/T).
\label{eq:cv}
\end{equation}
\begin{equation}
C_P=C_V+\frac{\gamma^2C_V^2T}{B_TV}.
\label{eq:model}
\end{equation}
Here $C_V$ is the constant-volume heat capacity, $\gamma$ the Grüneisen parameter, $B_T$ the isothermal bulk modulus and $V$ the volume. The model holds $B_T$, $V$ and the mode temperatures $\theta_{\rm D}$, $\theta_{\rm E}$ fixed. The rough inputs are
\begin{center}
\begin{tabular}{lcc}
 & $A$ & $B$\\
$\theta_{\rm D}$ (K) & 300 & 285\\
$\theta_{\rm E}$ (K) & 550 & 515\\
$\gamma$ & 1.0 & 1.5\\
$V$ (nm$^3$/f.u.) & 0.0345 & 0.0330
\end{tabular}
\end{center}
with $B_T=200$ GPa for both, $\Delta H_0=120$ meV/f.u. (zero-point energy included) and $\Delta S_0=0$.

\subsection{The sign of the heat-capacity difference}

The function in \eqref{eq:debye} can be written $c(x)=[(x/2)/\sinh(x/2)]^2$. Since $\sinh y/y=1+y^2/6+\dots$ has positive coefficients, it grows with $y>0$, and $c$ falls as $x$ grows. A softer mode therefore has the larger heat capacity at every temperature. Both mode temperatures are lower in $B$, so $\Delta C_V>0$. The factor $\gamma^2/V$ is $1.0^2/0.0345=29.0$ nm$^{-3}$ for $A$ and $1.5^2/0.0330=68.2$ nm$^{-3}$ for $B$, so the expansion term in \eqref{eq:model} is also larger in $B$. Hence $\Delta C_P>0$ at all $T>0$ in this model, and since $\Delta H_0>0$ and $\Delta S_0=0$, the continued curves cross exactly once.

The two contributions act in different ranges. For small $x$, $c(x)\simeq1-x^2/12$, so the harmonic part of $\Delta C_P$ dies out as $T^{-2}$. The expansion part grows: with $C_V\to9k_B$ it becomes
\begin{equation}
\Delta C_P\simeq\frac{81k_B^2T}{B_T}
\left(\frac{\gamma_B^2}{V_B}-\frac{\gamma_A^2}{V_A}\right).
\label{eq:hot}
\end{equation}
With $1\ \mathrm{GPa\,nm^3}=10^{-18}\ \mathrm{J}=6242$ meV, this is $2.19\times10^{-4}\,k_B$ per kelvin times $T$, or $0.44\,k_B$ at 2000 K. The integrated model gives the following values.
\begin{center}
\begin{tabular}{rrrr}
$T$ (K) & $\Delta G$ (meV) & $\Delta S/k_B$ & $\Delta C_P/k_B$\\
100 & 119.5 & 0.160 & 0.264\\
300 & 113.4 & 0.474 & 0.214\\
1000 & 76.8 & 0.700 & 0.232\\
2000 & 6.8 & 0.924 & 0.440\\
3000 & $-82.2$ & 1.143 & 0.658
\end{tabular}
\end{center}

\subsection{The crossing}

At 2000 K the free-energy difference is still 6.81 meV, and it falls at the rate $\Delta S=0.9236\times0.086173=0.0796$ meV/K. One linear step gives
\begin{equation}
T_\times\simeq2000+\frac{6.81}{0.0796}\simeq2086\ \mathrm{K}.
\label{eq:newton}
\end{equation}
The slope steepens slightly on the way, and the root of the full expression is 2084.7 K, or about 2080 K. There $\Delta S=0.942\,k_B$, and the heat absorbed on passing from $A$ to $B$ is
\begin{equation}
T_\times\Delta S=2084.7\times0.9422\times0.086173
\simeq169\ \text{meV/f.u.}=16.3\ \text{kJ/mol}.
\label{eq:heat}
\end{equation}
The same heat follows from $\Delta H_0+\int_0^{T_\times}\Delta C_P\,dT$, as it must where $\Delta G=0$.

The origin of the entropy can be separated. At high temperature an oscillator has the entropy $k_B[1+\ln(T/\theta)]$ up to terms of order $(\theta/T)^2$. Mode softening at fixed volume therefore contributes
\begin{equation}
\frac{\Delta S_{\rm soft}}{k_B}\simeq
3\ln\frac{300}{285}+6\ln\frac{550}{515}
=0.1539+0.3945=0.5484 .
\label{eq:soft}
\end{equation}
Without the high-temperature approximation this part is $0.546\,k_B$ at the crossing, and the remaining $0.40\,k_B$ comes from the larger thermal expansion of $B$. A model restricted to constant volume would miss about two fifths of the transition entropy.

\subsection{A pair with residual entropy}

To see two crossings, keep the vibrational functions but let $A$ carry a frozen residual entropy of $0.3\,k_B$ per formula unit, and set $\Delta H_0=-1.0$ meV. Then $\Delta S_0=-0.3\,k_B$. This pair is hypothetical and makes no claim about hafnia. The frozen disorder is taken to be independent of temperature.

At low temperature the integral in \eqref{eq:kirchhoff} is small, and $\Delta G\simeq\Delta H_0-T\Delta S_0$ vanishes near
\begin{equation}
T\simeq\frac{\Delta H_0}{\Delta S_0}
=\frac{1.0}{0.3\times0.086173}\simeq38.7\ \mathrm{K}.
\label{eq:low}
\end{equation}
The full expression gives 39.6 K. The vibrational entropy difference cancels the residual one at $T_*=158$ K, where $\Delta G$ reaches its maximum of 1.44 meV. The enthalpy difference has the same value there, as \eqref{eq:peak} requires. The second crossing lies at 313 K. The entropy difference is $-0.274\,k_B$ at the lower crossing and $+0.183\,k_B$ at the upper one, so that heat is absorbed at both on heating.

If the disorder in $A$ could order on cooling, the third law would apply and $\Delta S_0$ would be zero. Suppose that $\Delta S$ were still $-0.274\,k_B$ near 40 K. By \eqref{eq:entropy} the integral of $\Delta C_P/T$ up to that temperature would then be negative, and $\Delta C_P$ would be negative somewhere below it. The ordering heat of $A$ would break the one-sign condition, in accord with \eqref{eq:general}.

\subsection{Numerical tests of the bounds}

The curvature relation was tested on a solid with the mode parameters of $B$, a static energy quadratic in volume and a pressure of 1 GPa, the volume being minimized at each temperature. At 500 and 2000 K, $-TG''$ agreed with $dH/dT$ to a relative difference of $1.7\times10^{-5}$ or less.

The bound was tested on 1000 random positive functions $\Delta C_P$, each a sum of three Gaussian peaks multiplied by a factor that vanishes as $T^3$. With random $\Delta H_0$ and $\Delta S_0$, integration over a finite temperature range gave no crossing in 625 cases, one in 345 and two in 30. With $\Delta S_0=0$ the numbers were 534, 466 and 0.

Two further cases show that \eqref{eq:general} can be reached for $n=1$. Let $\Delta G$ be a constant plus a weighted sum of the thermal free energies of two oscillators, with $\theta=300$ and 900 K. Weights chosen to place zeros at 200 and 600 K gave one sign change of $\Delta C_P$ between 5 and 5000 K. With a residual entropy added and zeros placed at 100, 300 and 900 K, there were three crossings and again one sign change.

\subsection{How robust the hafnia result is}

The positive sign of $\Delta C_P$, together with $\Delta H_0>0$ and $\Delta S_0=0$, guarantees one crossing. If the sign were lost, a single crossing would still be possible but no longer guaranteed. The crossing temperature depends on the inputs. Raising $\Delta H_0$ by 10 meV, with all else fixed, moves the crossing from about 2080 to 2210 K.

The sign itself has a limited margin. At the crossing $\Delta C_P=0.46\,k_B$, while $C_P$ of $A$ is $9.30\,k_B$. A neglected contribution that lowers $C_P$ of $B$ by 5\% of this value would remove the sign there. The margin is thinner at intermediate temperatures: near 550 K, $\Delta C_P$ is only $0.17\,k_B$, about 2\% of $C_P$ of $A$. As a smaller trial, let explicit anharmonicity lower $C_P$ of $B$ by $0.1\,k_B$ per 1000 K, multiplied by $(C_V/9k_B)^2$ so that it vanishes at low temperature. Then $\Delta C_P$ stays positive from 5 to 5000 K, but the crossing moves to about 2300 K.

The fixed values in \eqref{eq:model} are a further approximation. Their error depends on how the bulk modulus changes with volume. Take full volume minimization at zero pressure with a static energy quadratic in volume. The model then overestimates the expansion term of $B$ by 4\% at 500 K and by 17\% at 2000 K, relative to the full term. A quadratic energy has $dB/dP=-1$, so this solid stiffens as it expands, unlike real oxides. With the more typical $dB/dP=4$ the sign reverses, and the model underestimates the term by 3\% at 500 K and by about 11\% at 2000 K. Full minimization of both phases, with $\Delta H_0$ kept at 120 meV, puts the crossing at about 1950 K for $dB/dP=4$ and at about 2000 K for the quadratic energy. The latter is lower than the model's value, although the smaller expansion term of $B$ in that case would by itself raise the crossing to about 2130 K. The full minimization also contains zero-point expansion and the change of $C_V$ with volume, which the model leaves out; for the quadratic energy the zero-point expansion lowers the crossing by about 90 K, and the thermal change of $C_V$ with volume by a further 25 K.

A pressure of 1 GPa adds $P\Delta V=-9.4$ meV if the volume difference is held fixed, and lowers the crossing to about 1970 K. This overstates the shift: $B$ expands faster than $A$, so at the crossing $\Delta V$ has shrunk from $-0.0015$ to about $-0.0009$ nm$^3$, and the slope $\Delta V/\Delta S$ there is about $-70$ K/GPa. Electronic excitation is negligible in comparison: for a gap of roughly 5.5 eV the factor $\exp(-E_g/2k_BT)$ is $2\times10^{-7}$ at the crossing.

\subsection{Small grains and capacitor films}

In a film of nanometre grains the surface energy enters. For a spherical grain of diameter $d$ the ratio of surface to volume is $6/d$. Let $\Delta\sigma=\sigma_A-\sigma_B$ be the excess surface energy of $A$ per area, and use one volume $V$ for both phases in this small term. Then
\begin{equation}
\Delta G_d(T)=\Delta G(T)-\frac{6V\Delta\sigma}{d}.
\label{eq:grain}
\end{equation}
If $\Delta\sigma$ does not depend on temperature, the added term is a constant. It changes $\Delta H_0$ but neither the curvature nor $\Delta S_0$, and the bounds stand. For $V=0.0345$ nm$^3$, $d=10$ nm and a rough $\Delta\sigma=0.3$ J/m$^2$, the shift is
\begin{equation}
\frac{6\times0.0345\times0.3}{10}\times10^{-18}\ \mathrm{J}
=6.21\times10^{-21}\ \mathrm{J}\simeq38.8\ \text{meV/f.u.},
\label{eq:surface}
\end{equation}
and the crossing falls to about 1580 K. To bring it down to 800 K at the same $\Delta\sigma$, the grain would have to be about 4.4 nm across.

Bulk hafnia changes from monoclinic to tetragonal at roughly 2000 K. The inputs were chosen to lie in that regime, so the agreement is no prediction, and it concerns the temperature only. The measured heat of the transition is roughly 8 kJ/mol (about 85 meV/f.u.), half the model's value and below the assumed $\Delta H_0$. Since that heat equals $\Delta H_0+\int\Delta C_P\,dT$, real hafnia must have a smaller $\Delta H_0$ or a $\Delta C_P$ that is negative over some range; the positive sign found above is a property of the model and is not shown for the real material. The tetragonal phase also turns cubic at roughly 2800 K and hafnia melts at roughly 3050 K, so values at higher temperatures are formal continuations. They are not fitted data, and the equal bulk moduli are a simplification. Films in memory capacitors are roughly 10 nm thick and are crystallized at far lower temperatures than the bulk transition. The assumption they break most plainly is that of a bulk crystal without surfaces, which for a free spherical grain moves the crossing by about 500 K in the estimate above. In a film, most of the grain surface borders on other grains or on the electrodes, so interface energies replace the free-surface energies and the shift may be quite different. They also contain dopants and stress, and their ferroelectric phase is a polar orthorhombic one that this example does not treat. The bounds apply to that phase paired with either of the others if the stated conditions hold, but a crossing of free energies does not say which phase forms: that depends also on nucleation and on the rate of cooling. The numerical output printed after the text lists the main values used here.

\section*{Computed values}
\begin{verbatim}
INPUTS (rough round values; A monoclinic, B tetragonal HfO2)
Debye temperature A, B: 300, 285 K
Einstein temperature A, B: 550, 515 K
Grueneisen parameter A, B: 1.0, 1.5
volume per f.u. A, B: 0.0345, 0.0330 nm^3
bulk modulus, both: 200 GPa
dH at T=0 (with zero-point energy): 120 meV/f.u.
Boltzmann constant: 0.086173 meV/K
HAFNIA PAIR: T (K), dG (meV/f.u.), dS (k_B/f.u.), dCp (k_B/f.u.)
     100   119.521   0.1597   0.2636
     300   113.438   0.4740   0.2144
    1000    76.849   0.7002   0.2324
    2000     6.810   0.9236   0.4401
    3000   -82.242   1.1431   0.6576
smallest dCp on 5-5000 K scan: 1.80e-04 k_B/f.u.
number of crossings, 5-5000 K: 1
crossing temperature: 2084.7 K
dS at crossing: 0.9422 k_B/f.u.
dCp at crossing: 0.4584 k_B/f.u.
Cp of A at crossing: 9.297 k_B/f.u.
heat of transition: 169.27 meV/f.u. = 16.33 kJ/mol
dH0 + integral of dCp: 169.27 meV/f.u.
HYPOTHETICAL PAIR WITH RESIDUAL ENTROPY IN A
dH(0): -1.0 meV/f.u.; dS(0): -0.3 k_B/f.u.
number of crossings, 5-5000 K: 2
lower, upper crossing: 39.61, 312.57 K
dS at lower, upper: -0.2740, 0.1827 k_B/f.u.
maximum of dG: 1.4421 meV/f.u. at 158.24 K
dH at that temperature: 1.4421 meV/f.u.
TESTS OF THE THEOREM
curvature identity, largest relative error: 1.7e-05
random positive dCp curves: 1000
with 0, 1, 2 crossings, free dS(0): [625, 345, 30]
with 0, 1, 2 crossings, dS(0)=0: [534, 466, 0]
control, dS(0)=0: 2 crossings, 1 sign change of dCp
control, dS(0) free: 3 crossings, 1 sign change of dCp
NEGLECTED EFFECTS, HAFNIA PAIR
expansion term of B, model/full - 1 at 500 K: 4.2 %
expansion term of B, model/full - 1 at 2000 K: 16.6 %
crossing with full volume minimization: 2005 K
anharmonic loss in Cp of B: 0.1 k_B per 1000 K; crossing 2298 K
surface energy A minus B (rough): 0.3 J/m^2
surface shift of dG, 10 nm grain: -38.8 meV/f.u.
crossing in that grain: 1577 K
grain diameter for crossing at 800 K: 4.38 nm
shift of dG at 1 GPa: -9.36 meV/f.u.; crossing 1968 K
crossing if dH(0) is 10 meV/f.u. larger: 2206 K
gap (rough): 5.5 eV; exp(-gap/2kT) at crossing: 2.2e-07
\end{verbatim}
